# Thick-film heat conduction with angle-dependent surface specularity: a numerical check

```python
"""In-plane heat conduction of a film with angle-dependent specularity.

Result under test: for p(mu) = exp(-a mu^2) at both surfaces,
    kappa/kappa0 = 1 - C(a)/delta + R,   0 <= R <= C exp(-delta)/delta,
    C(a) = (3/8) [1 - 2 (a - 1 + exp(-a)) / a^2].
mu: incidence cosine from the surface normal; a = 4 k^2 eta^2;
k: carrier wave number; eta: rms roughness;
delta: film thickness / mean free path; kappa0: bulk conductivity.
Model assumption: carriers not reflected specularly lose, on average,
all their in-plane heat current at the surface.
"""
import numpy as np
from scipy.integrate import quad
from scipy import constants as const


def effective_specularity(a):
    return 2 * (a - 1 + np.exp(-a)) / a**2


def coefficient(a):
    return 0.375 * (1 - effective_specularity(a))


def coefficient_by_quadrature(a):
    return 1.5 * quad(lambda m: m * (1 - m*m) * (-np.expm1(-a*m*m)),
                      0, 1, epsabs=1e-12, epsrel=1e-11, limit=200)[0]


def kernel_ratio(delta, a):
    """Conductivity ratio from the analytic solution for equal surfaces."""
    def integrand(m):
        p = np.exp(-a * m * m)
        decay = np.exp(-delta / m)
        return m * (1 - m*m) * (1 - p) * (1 - decay) / (1 - p * decay)
    return 1 - 1.5 / delta * quad(integrand, 0, 1, epsabs=1e-12,
                                  epsrel=1e-11, limit=200)[0]


def transport_ratio(delta, a_bottom, a_top, cells=2000):
    """March mu dh/dx + h = 1 up and down the film until reflections settle."""
    nodes, weights = np.polynomial.legendre.leggauss(48)
    mu, weights = (nodes + 1) / 2, weights / 2
    half_step = delta / cells / (2 * mu)
    keep = (1 - half_step) / (1 + half_step)
    gain = 2 * half_step / (1 + half_step)
    p_bottom, p_top = np.exp(-a_bottom * mu**2), np.exp(-a_top * mu**2)

    def cross_film(h):
        total = np.zeros_like(mu)
        for _ in range(cells):
            new = keep * h + gain
            total += (h + new) / 2
            h = new
        return h, total / cells

    start = np.ones_like(mu)
    for _ in range(60):
        at_top, mean_up = cross_film(start)
        at_bottom, mean_down = cross_film(p_top * at_top)
        new_start = p_bottom * at_bottom
        change = np.max(np.abs(new_start - start))
        start = new_start
        if change < 1e-12:
            break
    assert change < 1e-12
    return 0.75 * np.sum(weights * (1 - mu**2) * (mean_up + mean_down))


# Specularity from the phase average over Gaussian surface heights
for k_eta in (0.3, 1.36):
    for m in (0.2, 0.7):
        amplitude = quad(lambda u: np.cos(2 * k_eta * m * u)
                         * np.exp(-u*u/2) / np.sqrt(2*np.pi), -12, 12,
                         epsabs=1e-12, limit=200)[0]
        assert abs(amplitude**2 - np.exp(-4 * k_eta**2 * m**2)) < 1e-9

# Closed coefficient against its defining integral, and both limits
for a in (0.05, 0.5, 2.0, 7.0, 30.0, 200.0):
    assert abs(coefficient(a) - coefficient_by_quadrature(a)) < 1e-9
small, large = 0.01, 200.0
assert abs(coefficient_by_quadrature(small)
           / (small/8 - small**2/32) - 1) < 1e-4
assert abs(coefficient_by_quadrature(large)
           - (3/8 - 3/(4*large) + 3/(4*large**2))) < 1e-9

# Analytic film solution against the marched transport equation
for delta, a in ((1.0, 0.5), (1.0, 7.0), (4.0, 7.0)):
    assert abs(kernel_ratio(delta, a) - transport_ratio(delta, a, a)) < 2e-6

# Thick-film coefficient extracted from marched transport
thick = 8.0
for a in (0.5, 7.0, 40.0):
    extracted = thick * (1 - transport_ratio(thick, a, a))
    assert abs(extracted - coefficient(a)) \
        < coefficient(a) * np.exp(-thick) + 2e-6

# Unequal surfaces: the two coefficients are averaged
mean_c = (coefficient(1.0) + coefficient(50.0)) / 2
extracted_unequal = thick * (1 - transport_ratio(thick, 1.0, 50.0))
assert abs(extracted_unequal - mean_c) < mean_c * np.exp(-thick) + 2e-6

# Remainder bound
for delta in (0.5, 1.0, 3.0, 6.0):
    for a in (0.3, 3.0, 30.0):
        rest = kernel_ratio(delta, a) - 1 + coefficient(a) / delta
        limit = coefficient(a) * np.exp(-delta) / delta
        assert -1e-10 <= rest <= limit + 1e-10

# Flux-weighted specularity is too small, by direct integration
for a in (0.3, 3.0, 30.0):
    flux_p = quad(lambda m: 2 * m * np.exp(-a*m*m), 0, 1)[0]
    heat_p = quad(lambda m: 4 * m * (1-m*m) * np.exp(-a*m*m), 0, 1)[0]
    assert heat_p > flux_p
    assert abs(flux_p - (1 - np.exp(-a)) / a) < 1e-9
    assert abs(heat_p - effective_specularity(a)) < 1e-9

# Worked example: smooth epitaxial copper film, rough typical inputs
lattice_nm, resistivity, temperature = 0.36, 1.7e-8, 300.0
thickness_nm, roughness_nm = 200.0, 0.10
density = 4 / (lattice_nm * 1e-9)**3
k_fermi = (3 * np.pi**2 * density)**(1/3)
path_nm = const.hbar * k_fermi / (density * const.e**2 * resistivity) * 1e9
fermi_energy = (const.hbar * k_fermi)**2 / (2 * const.m_e)
lorenz = np.pi**2 / 3 * (const.k / const.e)**2
bulk = lorenz * temperature / resistivity
k_nm = k_fermi * 1e-9
a_film = 4 * (k_nm * roughness_nm)**2
delta_film = thickness_nm / path_nm
c_film = coefficient(a_film)
thick_ratio = 1 - c_film / delta_film
full_ratio = kernel_ratio(delta_film, a_film)
marched = transport_ratio(delta_film, a_film, a_film)
assert abs(marched - full_ratio) < 2e-6
flux_p_film = (1 - np.exp(-a_film)) / a_film


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("lattice constant (rough input)", lattice_nm, "nm")
show("resistivity (rough input)", resistivity * 1e8, "uOhm cm")
show("temperature", temperature, "K")
show("film thickness", thickness_nm, "nm")
show("rms roughness", roughness_nm, "nm")
show("electron density", density * 1e-27, "nm^-3")
show("Fermi wave number", k_nm, "nm^-1")
show("Fermi wavelength", 2 * np.pi / k_nm, "nm")
show("mean free path", path_nm, "nm")
show("Lorenz number", lorenz * 1e8, "1e-8 W Ohm/K^2")
show("bulk electronic conductivity", bulk, "W/(m K)")
show("exponent a", a_film)
show("exp(-a)", np.exp(-a_film))
show("thickness / mean free path", delta_film)
show("effective specularity", effective_specularity(a_film))
show("coefficient C, closed form", c_film, digits=7)
show("coefficient C, quadrature", coefficient_by_quadrature(a_film), digits=7)
show("reduction, thick-film law", 100 * (1 - thick_ratio), "%")
show("reduction, full kernel", 100 * (1 - full_ratio), "%")
show("reduction, marched transport", 100 * (1 - marched), "%")
show("remainder R", full_ratio - thick_ratio)
show("bound on R", c_film * np.exp(-delta_film) / delta_film)
show("film conductivity, thick-film law", bulk * thick_ratio, "W/(m K)")
show("film conductivity, full kernel", bulk * full_ratio, "W/(m K)")
show("reduction if fully diffuse (3/8)", 37.5 / delta_film, "%")
show("flux-averaged specularity", flux_p_film)
show("reduction from flux average", 37.5*(1-flux_p_film)/delta_film, "%")
show("test a=1 and 50: mean C", mean_c, digits=6)
show("test a=1 and 50: C from transport", extracted_unequal, digits=6)

# Sizes of some effects left out of the model. The one that changes the
# surface reduction most is not computed here: gentle roughness with a
# correlation length well above the wavelength
# scatters carriers nearly forward, so they keep most of their heat current.
# At the 10 nm correlation length used below, almost the whole surface
# reduction then disappears; the grazing estimate does not include this.
rough_lower_nm = 0.30
c_lower = coefficient(4 * (k_nm * rough_lower_nm)**2)
show("rougher lower surface, rms", rough_lower_nm, "nm")
show("C of rougher surface", c_lower)
show("reduction, unequal surfaces", 50 * (c_film + c_lower) / delta_film, "%")

grain_reflection = 0.20
g = path_nm / thickness_nm * grain_reflection / (1 - grain_reflection)
grain_ratio = 3 * quad(lambda u: u**3 / (u + g), 0, 1)[0]
show("grain-boundary reflection (rough input)", grain_reflection)
show("grain-boundary reduction, grain = d", 100 * (1 - grain_ratio), "%")

path_cut = 0.10
short_ratio = kernel_ratio(delta_film / (1 - path_cut), a_film)
show("thermal path shortening (rough input)", 100 * path_cut, "%")
show("surface reduction, shorter path", 100 * (1 - short_ratio), "%")
show("film conductivity, shorter path",
     bulk * (1 - path_cut) * short_ratio, "W/(m K)")

lattice_part = 15.0
show("lattice conductivity (rough input)", lattice_part, "W/(m K)")
show("lattice part / electronic bulk", 100 * lattice_part / bulk, "%")

hot = 373.0
hot_ratio = kernel_ratio(delta_film * hot / temperature, a_film)
show("reduction at 373 K, path ~ 1/T", 100 * (1 - hot_ratio), "%")

correlation_nm = 10.0
mu_cut = np.sqrt(2 / (k_nm * correlation_nm))
grazing_gain = 1.5 * quad(lambda m: m * (1 - m*m) * np.exp(-a_film*m*m),
                          0, mu_cut)[0]
show("roughness correlation length (input)", correlation_nm, "nm")
show("grazing cosine where law is doubtful", mu_cut)
show("largest rise of C from grazing part", 100 * grazing_gain / c_film, "%")
show("kT / Fermi energy", const.k * temperature / fermi_energy)
show("number of subbands k d / pi", k_nm * thickness_nm / np.pi)

print("tests ok")
```

Printed output:

```
lattice constant (rough input): 0.36 nm
resistivity (rough input): 1.7 uOhm cm
temperature: 300 K
film thickness: 200 nm
rms roughness: 0.1 nm
electron density: 85.734 nm^-3
Fermi wave number: 13.641 nm^-1
Fermi wavelength: 0.4606 nm
mean free path: 38.451 nm
Lorenz number: 2.443 1e-8 W Ohm/K^2
bulk electronic conductivity: 431.12 W/(m K)
exponent a: 7.4435
exp(-a): 0.00058525
thickness / mean free path: 5.2014
effective specularity: 0.23262
coefficient C, closed form: 0.2877693
coefficient C, quadrature: 0.2877693
reduction, thick-film law: 5.5326 %
reduction, full kernel: 5.5288 %
reduction, marched transport: 5.5288 %
remainder R: 3.7709e-05
bound on R: 0.00030479
film conductivity, thick-film law: 407.27 W/(m K)
film conductivity, full kernel: 407.28 W/(m K)
reduction if fully diffuse (3/8): 7.2096 %
flux-averaged specularity: 0.13427
reduction from flux average: 6.2416 %
test a=1 and 50: mean C: 0.229695
test a=1 and 50: C from transport: 0.229692
rougher lower surface, rms: 0.3 nm
C of rougher surface: 0.36397
reduction, unequal surfaces: 6.2651 %
grain-boundary reflection (rough input): 0.2
grain-boundary reduction, grain = d: 6.6193 %
thermal path shortening (rough input): 10 %
surface reduction, shorter path: 4.9776 %
film conductivity, shorter path: 368.69 W/(m K)
lattice conductivity (rough input): 15 W/(m K)
lattice part / electronic bulk: 3.4793 %
reduction at 373 K, path ~ 1/T: 4.4491 %
roughness correlation length (input): 10 nm
grazing cosine where law is doubtful: 0.12108
largest rise of C from grazing part: 3.5939 %
kT / Fermi energy: 0.0036463
number of subbands k d / pi: 868.44
tests ok
```
